# Appendix: Optimum inversion level of the figure of merit $(g_m/I_D)f_T$ in a FinFET

**Conventions.** The device is an n-channel FinFET with an undoped fin gated on its two sidewalls. $W$ is the total gated width (both sidewalls of all fins), $L$ the channel length, $C_{ox}$ the gate-oxide capacitance per area, $U_T=k_BT/e$ the thermal voltage, and $Q>0$ the magnitude of the electron charge per gated area. $V$ is the electron quasi-Fermi potential, which rises from $V_S$ at the source ($y=0$) towards the drain ($y=L$). The premises are Boltzmann statistics, a potential $\psi$ that is uniform across the fin thickness $t_f$, a gradual channel, and a constant mobility $\mu$ up to the saturation velocity $v_{sat}$. The inversion coefficient is

$$i=\frac{I_D}{I_{spec}},\qquad I_{spec}=2\mu C_{ox}U_T^2\frac{W}{L}.$$

Moderate inversion means $1/10<i<10$.

## Problem 1: charge and current

Relate the channel charge to the gate voltage, and express the current through the charges at the two channel ends.

**Solution.** Each sidewall gate controls half the fin. Gauss's law and Boltzmann statistics give

$$Q=C_{ox}(V_G-V_{FB}-\psi),\qquad Q=\tfrac12 e n_i t_f\,e^{(\psi-V)/U_T}.$$

Eliminating $\psi$ and setting $Q=2C_{ox}U_T\,q$ yields

$$\frac{V_G-V_{FB}-V}{U_T}=2q+\ln q+\text{const}.$$

At fixed $V_G$ this means $dV=-U_T(2+1/q)\,dq$. The drift-diffusion current is $I_D=\mu WQ\,dV/dy$. Integration from source to drain gives

$$i=\int_{q_d}^{q_s}(2q+1)\,dq=q_s^2+q_s-q_d^2-q_d .$$

## Problem 2: velocity saturation

Find $q_s$ as a function of $i$ when the carriers reach $v_{sat}$ at the drain end.

**Solution.** The velocity $I_D/(WQ)$ is largest where $Q$ is smallest, which is the drain end. In saturation $I_D=Wv_{sat}Q_d$ there. The length of the velocity-saturated region is dropped, so $L$ stays fixed. With

$$\lambda=\frac{2\mu U_T}{v_{sat}L}$$

this condition reads $q_d=\lambda i/2$. Inserting it into the result of Problem 1 and completing the squares gives

$$s\equiv 2q_s+1=\sqrt{4i+(1+\lambda i)^2}.$$

## Problem 3: transconductance

Derive the normalised transconductance $g=g_mU_T/I_{spec}$ and its two limits.

**Solution.** The source charge depends on $V_G-V_S$, and the saturated current is fixed by $q_s$. The gate transconductance therefore equals the source transconductance $g_{ms}$. From Problem 1,

$$\frac{dq_s}{d(V_G/U_T)}=\frac{q_s}{2q_s+1}.$$

Differentiating $s^2$ gives $ds/di=D/s$, with

$$D=2+\lambda(1+\lambda i).$$

Since $dq_s=ds/2$, it follows that $di/dq_s=2s/D$, and

$$g=\frac{2s}{D}\,\frac{q_s}{s}=\frac{s-1}{D}.$$

For $i\to0$ this tends to $g= i$. For $i\to\infty$ it tends to $g=1/\lambda$.

## Problem 4: one maximum, and its direction of travel

Let the total gate capacitance $C_g$ be independent of bias, with $f_T=g_m/(2\pi C_g)$. Show that $(g_m/I_D)f_T$ has a single maximum in $i$, and that the maximum moves to smaller $i$ when $L$ shrinks.

**Solution.** The figure of merit is

$$M=\frac{g_m}{I_D}f_T=\frac{g_m^2}{2\pi C_gI_D}=\frac{I_{spec}}{2\pi C_gU_T^2}\,\Phi,\qquad \Phi=\frac{g^2}{i}.$$

By Problem 3, $\Phi$ grows as $i$ in weak inversion and falls as $1/(\lambda^2 i)$ at large $i$.

Let $a=2+\lambda$. Then $D-a=\lambda^2i$ and $s^2-1=i(D+a)$. The logarithmic slope of $g$ becomes

$$\frac{d\ln g}{d\ln i}=i\left[\frac{D}{s(s-1)}-\frac{\lambda^2}{D}\right]=\frac{(s+1)D}{s(D+a)}-\frac{D-a}{D}.$$

Doubling this and subtracting 1 gives the slope of $\Phi$:

$$\frac{d\ln\Phi}{d\ln i}=\frac{D\,(2-H)}{s(D+a)},\qquad H=s\,w(u),$$

$$w(u)=\frac{u(3+u)}{(1+u)^2},\qquad u=\frac{\lambda^2i}{2+\lambda}.$$

The maximum therefore requires $H=2$. Two properties of $w$ settle the number of roots:

$$w'(u)=\frac{3-u}{(1+u)^3},\qquad w(u)-1=\frac{u-1}{(1+u)^2}.$$

- For $u\ge1$, $\lambda i=u(2+\lambda)/\lambda>1$, so $s>1+\lambda i>2$. Also $w\ge1$, hence $H>2$ and there is no root.
- For $0<u<1$, both $s$ and $w$ increase with $i$. $H$ rises from 0 at $i=0$ to a value above 2 at $u=1$, so it crosses 2 once.

The slope of $\Phi$ changes from positive to negative at this crossing, which is thus the single maximum $i_{opt}$.

At fixed $i$, both $s$ and $u$ increase with $\lambda$. In the range $u<1$ that contains the root, $H$ then increases with $\lambda$ as well, so a larger $\lambda$ gives a smaller $i_{opt}$. Because $\lambda\propto1/L$ at fixed $\mu$, $v_{sat}$ and $T$, shortening the channel lowers the optimum inversion level.

## Problem 5: the $\lambda^{-4/3}$ law

Find $i_{opt}$ for small $\lambda$ and compare it with the root of $H=2$.

**Solution.** Write $i=y\lambda^{-4/3}$ and let $\lambda\to0$ at fixed $y$. Then

$$\lambda^{4/3}s^2=4y+\left(\lambda^{2/3}+y\lambda^{1/3}\right)^2\to4y,\qquad \lambda^{-2/3}u\to\frac y2 .$$

Since $w\to3u$ for small $u$,

$$H\to 2\sqrt y\cdot\frac{3y}{2}=3y^{3/2}.$$

$H$ crosses 2 once, so the root in $y$ converges to the value at which this limit equals 2:

$$i_{opt}\to\left(\frac23\right)^{2/3}\lambda^{-4/3}\qquad(\lambda\to0).$$

In this limit, halving $L$ divides $i_{opt}$ by $2^{4/3}$. The table compares the law with the numerical root of $H=2$.

| $\lambda$ | $i_{opt}$ from $H=2$ | $(2/3)^{2/3}\lambda^{-4/3}$ | $\Phi$ at the maximum |
|---|---|---|---|
| 0.05 | 43.8 | 41.4 | 0.779 |
| 0.1 | 18.0 | 16.4 | 0.673 |
| 0.2 | 7.52 | 6.52 | 0.538 |
| 0.5 | 2.48 | 1.92 | 0.340 |

In all four rows the limiting law lies below the root. The optimum is in strong inversion in the first two rows and in moderate inversion in the last two.

## Problem 6: FinFET with fringe-dominated gate capacitance

A model FinFET at 300 K has the assumed parameters $\mu=$ 200 cm²/(V s), $v_{sat}=$ 10⁷ cm/s, $C_{ox}=$ 0.025 F/m² and a fringe capacitance per gated width $c_f=$ 2 × 10⁻⁹ F/m. Its channel length is $L=$ 20 nm. Find the optimum bias, the figure of merit there, and the channel length below which the optimum inversion coefficient is less than 10.

**Solution.** The parallel-plate capacitance per width, $C_{ox}L$, is 0.250 of $c_f$. The fringe part is the larger one, and the model keeps it alone: $C_g=c_fW$, independent of bias. This meets the premise of Problem 4. The width cancels, and

$$M=\frac{\mu C_{ox}}{\pi c_fL}\,\Phi(i,\lambda).$$

The velocity-saturation parameter is $\lambda=$ 0.517. Solving $H=2$ gives $i_{opt}=$ 2.39, which is in moderate inversion. The limiting law of Problem 5 would give 1.84. At the optimum the model yields:

| Quantity | Value |
|---|---|
| $I_D/W$ | 79.7 A/m |
| $g_m/I_D=g/(i\,U_T)$ | 14.5 V⁻¹ |
| $f_T=g_m/(2\pi c_fW)$ | 91.7 GHz |
| $M=(g_m/I_D)f_T$ | 1330 GHz/V |

For the crossover length, set $i=10$ in $H=2$ and solve for $\lambda$. The root is $\lambda=$ 0.159, which corresponds to

$$L_{10}=\frac{2\mu U_T}{v_{sat}\lambda}.$$

With the assumed parameters $L_{10}=$ 65.0 nm. At this length $C_{ox}L_{10}$ is still smaller than $c_f$, so the capacitance is fringe-dominated for every $L\le L_{10}$. By the monotonic dependence shown in Problem 4, the maximum of $(g_m/I_D)f_T$ passes from strong into moderate inversion as $L$ shrinks through $L_{10}$.